# Why semilocal Kohn-Sham levels miss image-charge gap narrowing near metals: verification in Python

```python
# Result under test: near a metal the removal level of a molecule rises and its
# addition level falls by e2/(4 d), d = z - z0 (z0 = image plane). Total energies
# and GW contain this shift; semilocal Kohn-Sham eigenvalues of the neutral do not.
# Symbols: e2 = Coulomb constant (eV A), W = interaction induced by the metal,
# x = electrons added to the molecule, HOMO = pi pair on Cl, LUMO = sigma on Na.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from pyscf import gto, dft, ao2mo

HARTREE = sc.value('Hartree energy in eV')
BOHR = sc.value('Bohr radius') * 1e10
E2 = HARTREE * BOHR
print(f"Coulomb constant e2 = {E2:.4f} eV A")

# ---- 1. Image plane of a smooth Thomas-Fermi surface (lengths in A) ----
k_tf, width, z_in, z_out, step = 2.0, 0.15, -6.0, 3.0, 0.005
nodes, weights = np.polynomial.legendre.leggauss(60)
q, wq = 3.0 * (nodes + 1), 3.0 * weights
q_all = np.concatenate([[0.0], q])


def screening(z):
    return k_tf**2 / (1 + np.exp(z / width))


def slope(z, y):
    # y = (d phi/dz)/phi for phi'' = (q^2 + k^2(z)) phi
    return q_all**2 + screening(z) - y * y


n_steps = int(round((z_out - z_in) / step))
z_grid = z_in + step * np.arange(n_steps + 1)
y = np.sqrt(q_all**2 + k_tf**2)
y_uniform = [y[0]]
for z in z_grid[:-1]:
    s1 = slope(z, y)
    s2 = slope(z + step / 2, y + step / 2 * s1)
    s3 = slope(z + step / 2, y + step / 2 * s2)
    s4 = slope(z + step, y + step * s3)
    y = y + step / 6 * (s1 + 2 * s2 + 2 * s3 + s4)
    y_uniform.append(y[0])
phi = np.exp(cumulative_trapezoid(y_uniform, dx=step, initial=0))
induced = screening(z_grid) * phi
z0 = np.sum(z_grid * induced) / np.sum(induced)
assert abs(z0 - (z_out - 1 / y[0])) < 1e-3
print(f"Surface model: k_TF = {k_tf:.1f} 1/A, width = {width:.2f} A")
print(f"Centroid of induced charge z0 = {z0:.3f} A")
for z in (4.0, 8.0):
    ratio = (y[1:] - q) / (y[1:] + q)
    w_num = -E2 * np.sum(wq * ratio * np.exp(-2 * q * (z - z_out)))
    w_img = -E2 / (2 * (z - z0))
    assert abs(w_num / w_img - 1) < 0.005
    assert abs(w_num * 2 * z / E2 + 1) > 0.03  # z0 cannot be ignored
    print(f"W at z = {z:.0f} A: computed {w_num:.4f}, "
          f"-e2/2(z-z0) {w_img:.4f} eV")

# ---- 2. Charge coupled to two surface modes: exact energy against GW ----
d_model = 6.0
target = E2 / (4 * d_model)
omega = np.array([3.0, 10.0])
coupling = np.sqrt(target * np.array([0.3, 0.7]) * omega)
n_bos = 12
lower = np.diag(np.sqrt(np.arange(1, n_bos)), 1)
one = np.eye(n_bos)


def ground_energy(charge):
    ham = np.zeros((n_bos**2, n_bos**2))
    for m in range(2):
        h = omega[m] * lower.T @ lower + charge * coupling[m] * (lower + lower.T)
        ham += np.kron(h, one) if m == 0 else np.kron(one, h)
    return np.linalg.eigvalsh(ham)[0]


def sigma_empty(delta):
    # GW correlation self-energy of an empty level, delta below the level
    def w_imag(theta):
        u = delta * np.tan(theta)
        return -np.sum(2 * coupling**2 * omega / (omega**2 + u**2))
    return quad(w_imag, -np.pi / 2, np.pi / 2, limit=300)[0] / (2 * np.pi)


add_shift = ground_energy(-1) - ground_energy(0)
rem_shift = ground_energy(0) - ground_energy(1)
on_shell = sigma_empty(1e-3)
one_shot = brentq(lambda x: x - sigma_empty(-x), -2.0, -1e-3)
assert abs(add_shift + target) < 1e-5 and abs(rem_shift - target) < 1e-5
assert abs(on_shell - add_shift) < 2e-3
assert add_shift < one_shot < 0
print(f"Modes at {omega[0]:.0f} and {omega[1]:.0f} eV, d = {d_model:.0f} A")
print(f"Exact shifts: removal {rem_shift:+.4f}, addition {add_shift:+.4f} eV")
print(f"GW addition shift, on shell: {on_shell:+.4f} eV")
print(f"GW addition shift, one-shot root: {one_shot:+.4f} eV")

# ---- 3. NaCl flat above a perfect conductor, PBE/def2-SVP ----
bond = 2.4


def build(height):
    return gto.M(atom=[['Na', (0., 0., height)],
                       ['Cl', (bond / BOHR, 0., height)]],
                 unit='Bohr', basis='def2-svp', verbose=0)


mol = build(0.0)
nao = mol.nao_nr()
points = 2 * np.random.default_rng(1).normal(size=(200, 3))


def parity(flip):
    a = mol.eval_gto('GTOval_sph', points)
    b = mol.eval_gto('GTOval_sph', points * np.array(flip))
    return np.sign(np.sum(a * b, axis=0))


par_y, par_z = parity([1., -1., 1.]), parity([1., 1., -1.])
odd = np.where((par_y < 0) | (par_z < 0))[0]
overlap_odd = mol.intor('int1e_ovlp')[np.ix_(odd, odd)]
h_core = dft.RKS(mol).get_hcore()
eri = mol.intor('int2e', aosym='s4')
grids = dft.gen_grid.Grids(mol)
grids.level = 2
grids.build(with_non0tab=True)


def classes(c):
    w = np.einsum('in,ij,jn->n', c[odd], overlap_odd, c[odd])
    return np.where(w > 0.5)[0], np.where(w <= 0.5)[0]


def occupations(c, x):
    pi, sig = classes(c)
    occ = np.zeros(c.shape[1])
    occ[pi[:6]] = 2.0
    occ[sig[:8]] = 2.0
    if x < 0:
        occ[pi[4:6]] = 2.0 + x / 2
    if x > 0:
        occ[sig[8]] = x
    return occ


def image_terms(d):
    # d in bohr; electron-electron, electron-nucleus, nucleus-nucleus images
    mirror = build(-2 * d)
    both = gto.conc_mol(mol, mirror)
    nb = mol.nbas
    kern = both.intor('int2e_sph', aosym='s4',
                      shls_slice=(0, nb, 0, nb, nb, 2 * nb, nb, 2 * nb))
    i, j = np.tril_indices(nao)
    kern = kern * (par_z[i] * par_z[j])[None, :]
    assert abs(kern - kern.T).max() < 1e-8  # reciprocity of the image
    charges, pos, pos_im = mol.atom_charges(), mol.atom_coords(), mirror.atom_coords()
    v_nuc = np.zeros((nao, nao))
    for zc, r in zip(charges, pos_im):
        with mol.with_rinv_origin(r):
            v_nuc += zc * mol.intor('int1e_rinv')
    dist = np.linalg.norm(pos[:, None] - pos_im[None], axis=2)
    return kern, v_nuc, -0.5 * np.sum(np.outer(charges, charges) / dist)


def solve(x, image=None, dm0=None):
    kern, v_nuc, e_nuc = image if image is not None else (0.0, 0.0, 0.0)
    mf = dft.RKS(mol)
    mf.xc, mf.grids, mf.conv_tol, mf.max_cycle = 'pbe', grids, 1e-9, 100
    mf._eri = ao2mo.restore(8, eri - kern, nao)
    mf.get_hcore = lambda *args, **kw: h_core + v_nuc
    mf.get_occ = lambda mo_energy=None, mo_coeff=None: occupations(mo_coeff, x)
    mf.kernel(dm0=dm0)
    assert mf.converged
    pi, sig = classes(mf.mo_coeff)
    return {'E': (mf.e_tot + e_nuc) * HARTREE, 'dm': np.array(mf.make_rdm1()),
            'H': mf.mo_energy[pi[4:6]].mean() * HARTREE,
            'L': mf.mo_energy[sig[8]] * HARTREE, 'mf': mf}


iso = {0: solve(0)}
for x in (-1, 1, 0.5):
    iso[x] = solve(x, dm0=iso[0]['dm'])
ref = iso[0]['mf']
coef, filled = ref.mo_coeff, ref.mo_occ > 0
assert abs(ref.mo_energy[filled].max() * HARTREE - iso[0]['H']) < 0.01
assert abs(ref.mo_energy[~filled].min() * HARTREE - iso[0]['L']) < 0.01
ip, ea = iso[-1]['E'] - iso[0]['E'], iso[0]['E'] - iso[1]['E']
print(f"NaCl bond length (chosen) = {bond:.1f} A")
print(f"Isolated KS levels: HOMO {iso[0]['H']:.3f}, LUMO {iso[0]['L']:.3f} eV")
print(f"Isolated KS gap = {iso[0]['L'] - iso[0]['H']:.3f} eV")
print(f"Isolated total-energy IP {ip:.3f}, EA {ea:.3f} eV")
print(f"Isolated total-energy gap = {ip - ea:.3f} eV")

pi_idx, sig_idx = classes(coef)
homo_pair, lumo = list(pi_idx[4:6]), [sig_idx[8]]
ao = mol.eval_gto('GTOval_sph', grids.coords)
rho = np.maximum(np.einsum('gi,ij,gj->g', ao, iso[0]['dm'], ao, optimize=True), 0)
work_function, n_metal = 4.5, 0.03
decay = 2 * np.sqrt(2 * work_function / HARTREE)
print(f"Metal tail: work function {work_function:.1f} eV, "
      f"density {n_metal:.2f} 1/A^3")


def static_gw(kern4, orbitals):
    total = 0.0
    for j in orbitals:
        kj = np.tensordot(coef[:, j], kern4, axes=(0, 0)) @ coef[:, j]
        w_jn = -np.einsum('vn,vl,ln->n', coef, kj, coef, optimize=True)
        total += 0.5 * (w_jn[~filled].sum() - w_jn[filled].sum())
    return total / len(orbitals) * HARTREE


def tail_shift(d, orbitals):
    # first-order effect of the metal density on the local exchange potential
    height = np.maximum(grids.coords[:, 2] + d, 0)
    tail = n_metal * BOHR**3 * np.exp(-decay * height)
    dv = np.cbrt(3 * rho / np.pi) - np.cbrt(3 * (rho + tail) / np.pi)
    dens = np.mean((ao @ coef[:, orbitals])**2, axis=1)
    return np.sum(grids.weights * dens * dv) * HARTREE


for d_ang in (6.0, 9.0, 14.0):
    d = d_ang / BOHR
    law = E2 / (4 * d_ang)
    image = image_terms(d)
    near = {x: solve(x, image, iso[x]['dm']) for x in (0, -1, 1)}
    change = {x: near[x]['E'] - iso[x]['E'] for x in near}
    tot_h, tot_l = change[0] - change[-1], change[1] - change[0]
    ks_h, ks_l = near[0]['H'] - iso[0]['H'], near[0]['L'] - iso[0]['L']
    ion_h, ion_l = near[-1]['H'] - iso[-1]['H'], near[1]['L'] - iso[1]['L']
    kern4 = ao2mo.restore(1, image[0], nao)
    gw_h, gw_l = static_gw(kern4, homo_pair), static_gw(kern4, lumo)
    tail_h, tail_l = tail_shift(d, homo_pair), tail_shift(d, lumo)
    # finite orbital size and the molecular dipole enter as d^-3
    tol = 0.15 * (6.0 / d_ang)**3
    assert abs(tot_h - law) < tol and abs(tot_l + law) < tol
    assert abs(gw_h - law) < tol and abs(gw_l + law) < tol
    assert abs(ks_h + gw_h - tot_h) < tol and abs(ks_l + gw_l - tot_l) < tol
    assert abs(ks_l - ks_h) < 0.1 * 2 * law
    assert abs((ks_h + ion_h) / 2 - tot_h) < 0.4 * tol
    assert abs((ks_l + ion_l) / 2 - tot_l) < 0.4 * tol
    if d_ang > 8:
        assert max(abs(tail_h), abs(tail_l)) < 0.05 * law
    if d_ang > 13:
        assert max(abs(tail_h), abs(tail_l)) < 1e-3
    print(f"--- d = {d_ang:.0f} A: e2/4d = {law:.4f} eV; shifts HOMO, LUMO:")
    print(f"  total energy       {tot_h:+.4f}, {tot_l:+.4f} eV")
    print(f"  static GW (COHSEX) {gw_h:+.4f}, {gw_l:+.4f} eV")
    print(f"  KS, neutral        {ks_h:+.4f}, {ks_l:+.4f} eV")
    print(f"  KS, charged state  {ion_h:+.4f}, {ion_l:+.4f} eV")
    print(f"  metal tail in v_x  {tail_h:+.1e}, {tail_l:+.1e} eV")
    print(f"  gap change: KS {ks_l - ks_h:+.4f}, "
          f"total energy {tot_l - tot_h:+.4f} eV")
    if d_ang == 6.0:
        half = solve(0.5, image, iso[0.5]['dm'])
        half_shift = half['E'] - iso[0.5]['E'] - change[0]
        assert abs(half_shift + law / 4) < 0.04
        assert abs(half_shift + law / 2) > 0.08
        below = grids.coords[:, 2] < -d
        leak = np.sum((grids.weights * (ao @ coef[:, lumo[0]])**2)[below])
        assert leak < 0.01
        print(f"  half electron added: PBE image energy {half_shift:+.4f} eV")
        print(f"  quadratic law {-law / 4:+.4f}, linear law {-law / 2:+.4f} eV")
        print(f"  LUMO weight behind the image plane = {leak:.1e} (no unit)")

print("PASS")
```

It prints:

```
Coulomb constant e2 = 14.3996 eV A
Surface model: k_TF = 2.0 1/A, width = 0.15 A
Centroid of induced charge z0 = -0.378 A
W at z = 4 A: computed -1.6460, -e2/2(z-z0) -1.6447 eV
W at z = 8 A: computed -0.8595, -e2/2(z-z0) -0.8594 eV
Modes at 3 and 10 eV, d = 6 A
Exact shifts: removal +0.6000, addition -0.6000 eV
GW addition shift, on shell: -0.5999 eV
GW addition shift, one-shot root: -0.5502 eV
NaCl bond length (chosen) = 2.4 A
Isolated KS levels: HOMO -4.781, LUMO -2.186 eV
Isolated KS gap = 2.595 eV
Isolated total-energy IP 9.396, EA 0.336 eV
Isolated total-energy gap = 9.060 eV
Metal tail: work function 4.5 eV, density 0.03 1/A^3
--- d = 6 A: e2/4d = 0.6000 eV; shifts HOMO, LUMO:
  total energy       +0.5861, -0.5822 eV
  static GW (COHSEX) +0.5979, -0.6240 eV
  KS, neutral        -0.0075, +0.0234 eV
  KS, charged state  +1.1824, -1.1950 eV
  metal tail in v_x  -1.8e-04, -6.9e-03 eV
  gap change: KS +0.0309, total energy -1.1684 eV
  half electron added: PBE image energy -0.1387 eV
  quadratic law -0.1500, linear law -0.3000 eV
  LUMO weight behind the image plane = 1.8e-05 (no unit)
--- d = 9 A: e2/4d = 0.4000 eV; shifts HOMO, LUMO:
  total energy       +0.3958, -0.3940 eV
  static GW (COHSEX) +0.3994, -0.4069 eV
  KS, neutral        -0.0022, +0.0071 eV
  KS, charged state  +0.7946, -0.7967 eV
  metal tail in v_x  -1.2e-06, -1.0e-04 eV
  gap change: KS +0.0093, total energy -0.7898 eV
--- d = 14 A: e2/4d = 0.2571 eV; shifts HOMO, LUMO:
  total energy       +0.2560, -0.2554 eV
  static GW (COHSEX) +0.2570, -0.2589 eV
  KS, neutral        -0.0006, +0.0019 eV
  KS, charged state  +0.5128, -0.5131 eV
  metal tail in v_x  -5.3e-11, -3.6e-08 eV
  gap change: KS +0.0025, total energy -0.5114 eV
PASS
```
